# Positivity of Backward Euler with Scharfetter–Gummel Electron Fluxes: verification in Python

```python
# Result under test: backward Euler with Scharfetter-Gummel (SG) fluxes has a
# nonsingular M-matrix for every time step dt > 0, hence keeps electron density
# n >= 0, if drift, losses >= 0, sources >= 0 and wall data >= 0 are prescribed.
# Flux = w*n - D*dn/dx; w: drift velocity, D: diffusion coefficient, h: spacing,
# z = w*h/D; wall flux = a*n_wall - g (a: collection velocity, g: emission).
# SI units inside the program; engineering units in the printed output.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import expm


def bernoulli(z):
    if abs(z) < 1e-5:
        return 1 - z / 2 + z * z / 12
    return z / np.expm1(z)


def central_weight(z):
    return 1 - z / 2


def transport_matrix(cells, faces, weight=bernoulli):
    """Net outflow matrix; each face is (i, j, area*D/h, z from i to j)."""
    matrix = np.zeros((cells, cells))
    for i, j, conductance, z in faces:
        forward = conductance * weight(-z)
        backward = conductance * weight(z)
        matrix[i, i] += forward
        matrix[j, i] -= forward
        matrix[j, j] += backward
        matrix[i, j] -= backward
    return matrix


def wall_coefficients(D, half, outward_drift, a, g):
    """Wall flux = alpha*n_cell - beta after eliminating the wall density."""
    d, z = D / half, outward_drift * half / D
    denominator = a + d * bernoulli(z)
    return (a * d * bernoulli(-z) / denominator,
            g * d * bernoulli(z) / denominator)


def integrate_density(n_start, flux, w, D, length):
    solution = solve_ivp(lambda x, n: (w * n - flux) / D, (0, length),
                         [n_start], rtol=1e-10, atol=1e-12 * n_start,
                         method="DOP853")
    assert solution.success
    return solution.y[0, -1]


def assert_nonnegative(array):
    # The allowance covers only rounding in the dense linear solver.
    assert array.min() >= -1e-13 * abs(array).max()


# Model parameters: rough argon reactor regime, frozen sheath fields
pressure_torr, gas_temperature = 1.0, 300.0
Te, mobility = 3.0, 30.0                       # eV, m2/Vs
gap, cells = 0.020, 40
h = gap / cells
left_voltage, left_width = 20.0, 0.002
right_voltage, right_width = 10.0, 0.001
left_field = 2 * left_voltage / left_width
right_field = 2 * right_voltage / right_width
n0, source_rate, emission = 1e16, 1e22, 1e18   # m-3, m-3 s-1, m-2 s-1
D = mobility * Te
mean_speed = np.sqrt(8 * const.e * Te / (np.pi * const.m_e))
collection = mean_speed / 4


def drift(x):
    left = left_field * max(0.0, 1 - x / left_width)
    right = right_field * max(0.0, 1 - (gap - x) / right_width)
    return mobility * (left - right)


faces = [(i, i + 1, D / h, drift((i + 1) * h) * h / D)
         for i in range(cells - 1)]
L = transport_matrix(cells, faces)
alpha_left, beta_left = wall_coefficients(D, h / 2, -drift(h / 4),
                                          collection, emission)
alpha_right, beta_right = wall_coefficients(D, h / 2, drift(gap - h / 4),
                                            collection, emission)
wall_loss = np.zeros(cells)
wall_loss[0], wall_loss[-1] = alpha_left, alpha_right
L += np.diag(wall_loss)
x = (np.arange(cells) + 0.5) * h
bulk = (x > left_width) & (x < gap - right_width)
initial = np.where(bulk, n0, 0.0)
source = h * source_rate * bulk.astype(float)
source[0] += beta_left
source[-1] += beta_right
identity = np.eye(cells)


def backward_step(dt, old=initial, supply=source, matrix=L):
    return np.linalg.solve(h * identity / dt + matrix, h * old / dt + supply)


# SG flux and wall elimination against direct integration of the flux equation
for z in (-2.5, -0.3, 0.0, 0.7, 2.5):
    n_i, n_j = 1.0, 0.4
    flux = D / h * (bernoulli(-z) * n_i - bernoulli(z) * n_j)
    n_end = integrate_density(n_i, flux, z * D / h, D, h)
    assert np.isclose(n_end, n_j, rtol=1e-7)
for w_out, alpha, beta in ((-drift(h / 4), alpha_left, beta_left),
                           (drift(gap - h / 4), alpha_right, beta_right)):
    flux = alpha * n0 - beta
    n_wall = integrate_density(n0, flux, w_out, D, h / 2)
    assert np.isclose(collection * n_wall - emission, flux, rtol=1e-7)

# Exact symbolic check: four fully connected cells, arbitrary positive rates
size = 4
symbolic = sp.zeros(size, size)
for i in range(size):
    symbolic[i, i] += sp.Symbol(f"d{i}", positive=True)
    for j in range(size):
        if i != j:
            rate = sp.Symbol(f"p{i}{j}", positive=True)
            symbolic[i, i] += rate
            symbolic[j, i] -= rate
determinant = sp.Poly(sp.expand(symbolic.det(method="berkowitz")))
assert all(c > 0 for c in determinant.coeffs())
for entry in symbolic.adjugate():
    assert all(c > 0 for c in sp.Poly(sp.expand(entry)).coeffs())

# General two-dimensional mesh with random, non-gradient drift and losses
rng = np.random.default_rng(7)
side = 6
mesh_faces = []
for row in range(side):
    for column in range(side):
        i = row * side + column
        neighbours = []
        if column < side - 1:
            neighbours.append(i + 1)
        if row < side - 1:
            neighbours.append(i + side)
        for j in neighbours:
            mesh_faces.append((i, j, rng.uniform(0.2, 3), rng.uniform(-8, 8)))
volumes = rng.uniform(0.5, 2, side**2)
mesh_loss = rng.uniform(0, 0.1, side**2)
mesh_L = transport_matrix(side**2, mesh_faces) + np.diag(volumes * mesh_loss)
for dt in (1e-3, 1.0, 1e4):
    matrix = np.diag(volumes / dt) + mesh_L
    assert np.allclose(matrix.sum(axis=0), volumes * (1 / dt + mesh_loss),
                       rtol=1e-9, atol=1e-11)
    inverse = np.linalg.inv(matrix)
    assert_nonnegative(inverse)
    difference = rng.normal(size=side**2)
    evolved = inverse @ (volumes * difference / dt)
    assert volumes @ abs(evolved) <= volumes @ abs(difference) * (1 + 1e-10)

# One-dimensional example: sign pattern, columns, rows and Neumann series
dt_series = 1e-9
matrix = h * identity / dt_series + L
diagonal = np.diag(matrix)
G = identity - matrix / diagonal
assert G.min() >= -1e-14
G_norm = abs(G).sum(axis=0).max()
assert G_norm < 1
series, power = np.zeros_like(G), identity.copy()
for _ in range(150):
    series += power
    power = G @ power
series = series / diagonal[:, None]
assert np.allclose(series, np.linalg.inv(matrix), rtol=1e-9,
                   atol=1e-12 * series.max())
row_rate = L.sum(axis=1).min() / h
steepest_convergence = mobility * max(left_field / left_width,
                                      right_field / right_width)
assert np.isclose(row_rate, -steepest_convergence, rtol=1e-9)
dt_row = -1 / row_rate

# Electron balance over one step
dt = 1e-8
new = backward_step(dt)
gain = h * (new.sum() - initial.sum())
collected = alpha_left * new[0] + alpha_right * new[-1]
assert np.isclose(gain, dt * (source.sum() - collected), rtol=1e-8)

# Any step size: backward Euler versus explicit Euler
table = []
for dt in (1e-10, 1e-9, 1e-8, 1e-6, 1e-3):
    implicit = backward_step(dt)
    explicit = initial + dt * (source - L @ initial) / h
    assert_nonnegative(np.linalg.inv(h * identity / dt + L))
    assert implicit.min() > 0
    if dt >= 1e-8:
        assert explicit.min() < 0
    table.append((dt, implicit.min(), implicit.max(), explicit.min()))
fastest = np.argmax(np.diag(L))
dt_explicit = h / L[fastest, fastest]
for factor, stays_positive in ((0.99, True), (1.01, False)):
    propagator = identity - factor * dt_explicit * L / h
    assert (propagator.min() >= -1e-14) == stays_positive

# Counterexamples: Crank-Nicolson and central fluxes
pulse = np.zeros(cells)
pulse[cells // 2] = n0
dt_cn = 1e-7
crank = np.linalg.solve(identity + dt_cn * L / (2 * h),
                        pulse - dt_cn * L @ pulse / (2 * h))
assert crank.min() < 0
central_L = transport_matrix(cells, faces, central_weight) + np.diag(wall_loss)
pulse = np.zeros(cells)
pulse[1] = n0
dt_central = 1e-10
central = backward_step(dt_central, pulse, 0 * source, central_L)
sg_pulse = backward_step(dt_central, pulse, 0 * source)
z_max = max(abs(face[3]) for face in faces)
assert z_max > 2 and central.min() < 0 and sg_pulse.min() >= 0

# Implicit ionization: positivity ends at the principal growth rate
ionization = 5e6
growth_matrix = -L / h + np.diag(ionization * bulk)
growth = np.linalg.eigvals(growth_matrix).real.max()
assert 0 < growth < ionization
dt_growth = 1 / growth
below = np.linalg.inv(identity / (0.99 * dt_growth) - growth_matrix)
assert_nonnegative(below)
dt_bad = 1.01 * dt_growth
bad_density = np.linalg.solve(identity / dt_bad - growth_matrix,
                              initial / dt_bad)
assert bad_density.min() < 0
lagged = backward_step(dt_bad, initial, h * ionization * bulk * initial)
assert lagged.min() > 0

# Accuracy of one step against the exact solution of the cell equations
steady = np.linalg.solve(L, source)


def step_error(dt):
    exact = steady + expm(-dt * L / h) @ (initial - steady)
    return abs(backward_step(dt) - exact).sum() / exact.sum()


error_ratio = step_error(2e-12) / step_error(1e-12)
assert 3.9 < error_ratio < 4.05

# Sizes of neglected effects
gas_density = pressure_torr * const.torr / (const.k * gas_temperature)
collision_rate = const.e / (const.m_e * mobility)
free_path = mean_speed / collision_rate
relaxation = const.epsilon_0 / (const.e * mobility * n0)
peak_field = max(left_field, right_field)
rf_ratio = 2 * np.pi * 13.56e6 / collision_rate

print(f"Pressure: {pressure_torr:.1f} Torr")
print(f"Gas temperature: {gas_temperature:.0f} K")
print(f"Electron temperature: {Te:.1f} eV")
print(f"Mobility: {mobility*1e4:.2e} cm2/Vs")
print(f"Diffusion coefficient: {D*1e4:.2e} cm2/s")
print(f"Gap: {gap*1e3:.1f} mm; cells: {cells}; spacing: {h*1e3:.2f} mm")
print(f"Left sheath: {left_voltage:.0f} V over {left_width*1e3:.0f} mm")
print(f"Right sheath: {right_voltage:.0f} V over {right_width*1e3:.0f} mm")
print(f"Peak field: {peak_field/100:.0f} V/cm")
print(f"Initial bulk density: {n0*1e-6:.2e} cm-3")
print(f"Bulk source: {source_rate*1e-6:.2e} cm-3 s-1")
print(f"Emitted wall flux: {emission*1e-4:.2e} cm-2 s-1")
print(f"Wall collection velocity a: {collection*100:.3e} cm/s")
print(f"Left wall alpha: {alpha_left*100:.3e} cm/s")
print(f"Right wall alpha: {alpha_right*100:.3e} cm/s")
print(f"Left wall beta: {beta_left*1e-4:.3e} cm-2 s-1")
print(f"Right wall beta: {beta_right*1e-4:.3e} cm-2 s-1")
print(f"Largest |z| on interior faces: {z_max:.3f}")
print(f"B(z), B(-z) there: {bernoulli(z_max):.4f}, {bernoulli(-z_max):.4f}")
print(f"Norm of G at {dt_series*1e9:.0f} ns: {G_norm:.4f}")
print(f"Positive terms in 4-cell determinant: {len(determinant.terms())}")
print(f"Row dominance lost above: {dt_row*1e9:.3f} ns")
print(f"Explicit Euler positivity limit: {dt_explicit*1e9:.3f} ns")
print("One step: dt (ns), BE min, BE max, explicit min (cm-3)")
for dt, low, high, explicit_low in table:
    print(f"  {dt*1e9:.1f}, {low*1e-6:.3e}, {high*1e-6:.3e}, "
          f"{explicit_low*1e-6:.3e}")
print(f"Crank-Nicolson min, pulse, {dt_cn*1e9:.0f} ns: "
      f"{crank.min()*1e-6:.3e} cm-3")
print(f"Central-flux min, pulse, {dt_central*1e9:.1f} ns: "
      f"{central.min()*1e-6:.3e} cm-3")
print(f"Ionization frequency in counterexample: {ionization:.2e} s-1")
print(f"Principal growth rate: {growth:.3e} s-1")
print(f"Implicit-ionization step limit: {dt_growth*1e9:.1f} ns")
print(f"Sufficient limit 1/frequency: {1e9/ionization:.1f} ns")
print(f"Min density 1% above step limit: {bad_density.min()*1e-6:.3e} cm-3")
print(f"Min with lagged ionization: {lagged.min()*1e-6:.3e} cm-3")
for dt in (1e-10, 1e-9, 1e-8, 1e-7):
    print(f"BE relative L1 error at {dt*1e9:.1f} ns: "
          f"{100*step_error(dt):.3f} %")
print(f"Error ratio on halving a small step: {error_ratio:.3f}")
print(f"Dielectric relaxation time: {relaxation*1e9:.3f} ns")
print(f"RF angular frequency/collision rate (13.56 MHz): {rf_ratio:.4f}")
print(f"Mean free path: {free_path*1e3:.3f} mm")
print(f"Mean free path/right sheath width: {free_path/right_width:.3f}")
print(f"Peak drift/mean thermal speed: {mobility*peak_field/mean_speed:.3f}")
print(f"Peak reduced field: {peak_field/gas_density/1e-21:.0f} Td")
print("all assertions hold")
```

Running it gives:

```
Pressure: 1.0 Torr
Gas temperature: 300 K
Electron temperature: 3.0 eV
Mobility: 3.00e+05 cm2/Vs
Diffusion coefficient: 9.00e+05 cm2/s
Gap: 20.0 mm; cells: 40; spacing: 0.50 mm
Left sheath: 20 V over 2 mm
Right sheath: 10 V over 1 mm
Peak field: 200 V/cm
Initial bulk density: 1.00e+10 cm-3
Bulk source: 1.00e+16 cm-3 s-1
Emitted wall flux: 1.00e+14 cm-2 s-1
Wall collection velocity a: 2.898e+07 cm/s
Left wall alpha: 4.317e+06 cm/s
Right wall alpha: 4.735e+06 cm/s
Left wall beta: 7.106e+13 cm-2 s-1
Right wall beta: 7.025e+13 cm-2 s-1
Largest |z| on interior faces: 2.500
B(z), B(-z) there: 0.2236, 2.7236
Norm of G at 1 ns: 0.4744
Positive terms in 4-cell determinant: 125
Row dominance lost above: 1.667 ns
Explicit Euler positivity limit: 0.937 ns
One step: dt (ns), BE min, BE max, explicit min (cm-3)
  0.1, 1.037e+05, 1.000e+10, 0.000e+00
  1.0, 1.558e+06, 1.001e+10, 0.000e+00
  10.0, 2.191e+07, 1.010e+10, -2.590e+10
  1000.0, 9.457e+07, 1.558e+10, -3.580e+12
  1000000.0, 2.170e+08, 3.525e+10, -3.590e+15
Crank-Nicolson min, pulse, 100 ns: -7.658e+09 cm-3
Central-flux min, pulse, 0.1 ns: -7.812e+07 cm-3
Ionization frequency in counterexample: 5.00e+06 s-1
Principal growth rate: 4.396e+06 s-1
Implicit-ionization step limit: 227.5 ns
Sufficient limit 1/frequency: 200.0 ns
Min density 1% above step limit: -1.042e+12 cm-3
Min with lagged ionization: 1.066e+08 cm-3
BE relative L1 error at 0.1 ns: 0.022 %
BE relative L1 error at 1.0 ns: 0.579 %
BE relative L1 error at 10.0 ns: 1.832 %
BE relative L1 error at 100.0 ns: 1.432 %
Error ratio on halving a small step: 3.992
Dielectric relaxation time: 0.184 ns
RF angular frequency/collision rate (13.56 MHz): 0.0145
Mean free path: 0.198 mm
Mean free path/right sheath width: 0.198
Peak drift/mean thermal speed: 0.518
Peak reduced field: 621 Td
all assertions hold
```
